# Zero-Field Skyrmion Radius from a Wall-Like Ansatz: test program

```python
"""
Radius of a Neel skyrmion in a thin film without applied field.
Result under test, from a wall-like ansatz with R >> w:
    w = Delta*d,  R = Delta*d/sqrt(1-d^2),  E = 8*pi*A*t*sqrt(1-d^2)
A: exchange stiffness, K: effective anisotropy (shape part subtracted),
D: interfacial DMI, t: film thickness, Delta = sqrt(A/K),
d = D/Dc with Dc = 4*sqrt(A*K)/pi.
theta(r): polar angle, pi at the centre and 0 far away; theta(R) = pi/2.
Also under test: the true radius tends to sqrt(kappa) times this formula
as d -> 1, because curvature distorts the wall.
Reduced quantities: lengths in Delta, energies in 2*pi*t*A.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp
from scipy.optimize import minimize, minimize_scalar
from scipy.special import j0, j1


def ansatz_angles(r, R, w):
    """sin(theta), cos(theta) of theta = 2 arctan(sinh(R/w)/sinh(r/w))."""
    q = np.sinh(R / w) / np.sinh(r / w)
    return 2 * q / (1 + q * q), (1 - q * q) / (1 + q * q)


def wall_integrals(rho, n=6000):
    """Five radial integrals of the ansatz, with u = r/w and rho = R/w."""
    h = (rho + 25.0) / n
    u = (np.arange(n) + 0.5) * h
    s, c = ansatz_angles(u, rho, 1.0)
    slope = -s / np.tanh(u)
    return h * np.array([np.sum(slope**2 * u), np.sum(s**2 / u),
                         np.sum(s**2 * u), np.sum(slope * u), np.sum(s * c)])


def ansatz_energy(R, w, d):
    """Reduced energy of the ansatz, all integrals by quadrature."""
    grad, azim, anis, dmi_r, dmi_a = wall_integrals(R / w)
    return grad + azim + w**2 * anis + 4 * d / np.pi * w * (dmi_r + dmi_a)


def closed_energy(R, w, d):
    """Reduced energy with the large-radius values of the integrals."""
    return 2 * (R / w + w / R + R * w) - 4 * d * R


def minimize_two(energy, R0, w0):
    """Minimize energy(R, w) from a start point; logs keep R, w positive."""
    res = minimize(lambda p: energy(np.exp(p[0]), np.exp(p[1])),
                   [np.log(R0), np.log(w0)], method="Nelder-Mead",
                   options=dict(xatol=1e-7, fatol=1e-12, maxiter=600,
                                initial_simplex=np.log([[R0, w0],
                                                        [1.05 * R0, w0],
                                                        [R0, 1.05 * w0]])))
    return np.exp(res.x[0]), np.exp(res.x[1]), res.fun


def full_profile(d, R0, w0):
    """Solve the Euler-Lagrange equation; return radius and energy.

    The core (r < R) uses ln r as coordinate and the outside uses r.
    Both are mapped to s in [0, 1] and joined at the unknown radius R.
    Unknowns: theta and r*theta' inside, theta and theta' outside.
    """
    delta = 4 * d / np.pi
    r_in, length = 1e-3, 18.0

    def radii(s, R):
        lam = np.log(R / r_in)
        return lam, r_in * np.exp(lam * s), R + length * s

    def rhs(s, y, p):
        lam, r1, r2 = radii(s, p[0])
        s1, c1 = np.sin(y[0]), np.cos(y[0])
        s2, c2 = np.sin(y[2]), np.cos(y[2])
        return np.vstack([
            lam * y[1],
            lam * (s1 * c1 * (1 + r1**2) - delta * r1 * s1**2),
            length * y[3],
            length * (-y[3] / r2 + s2 * c2 * (1 + 1 / r2**2)
                      - delta * s2**2 / r2)])

    def ends(ya, yb, p):
        return np.array([ya[0] - np.pi - ya[1], yb[0] - np.pi / 2,
                         ya[2] - np.pi / 2, yb[1] / p[0] - ya[3], yb[2]])

    mesh = 1 - np.linspace(1, 0, 1200)**2
    _, r1, r2 = radii(mesh, R0)
    guess = []
    for r, factor in ((r1, r1), (r2, 1.0)):
        q = np.sinh(R0 / w0) / np.sinh(r / w0)
        slope = -2 * q / (1 + q * q) / np.tanh(r / w0) / w0
        guess += [2 * np.arctan(q), factor * slope]
    sol = solve_bvp(rhs, ends, mesh, np.vstack(guess), p=[R0],
                    tol=1e-7, max_nodes=20000)
    assert sol.success, sol.message
    R = sol.p[0]
    s = np.linspace(0, 1, 20001)
    lam, r1, r2 = radii(s, R)
    th1, g1, th2, g2 = sol.sol(s)
    exchange = anisotropy = dmi = 0.0
    # r*theta' is g1 inside and r2*g2 outside; dr = r*lam*ds or length*ds
    for r, th, g, step in ((r1, th1, g1, lam),
                           (r2, th2, r2 * g2, length / r2)):
        sn, cs = np.sin(th), np.cos(th)
        exchange += simpson(step * (g**2 + sn**2), x=s)
        anisotropy += simpson(step * r**2 * sn**2, x=s)
        dmi += simpson(step * delta * r * (g + sn * cs), x=s)
    # a stationary profile has no energy change under a change of scale
    assert abs(2 * anisotropy + dmi) < 1e-3
    return R, exchange + anisotropy + dmi


# ---- wall integrals against their large-radius values
rho_test = 8.0
I = wall_integrals(rho_test)
assert abs(I[0] / (2 * rho_test) - 1) < 1e-3
assert abs(I[1] * rho_test / 2 - 1 - np.pi**2 / 12 / rho_test**2) < 1.5e-3
assert abs(I[2] / (2 * rho_test) - 1) < 1e-3
assert abs(I[3] / (-np.pi * rho_test) - 1) < 1e-3
assert abs(I[4]) < 5e-3

# ---- curvature coefficient kappa


def curvature_integrand(x):
    gd = 2 * np.arctan(np.tanh(x / 2))
    g = 2 / np.pi * (np.tanh(x) / np.cosh(x) + gd) - np.tanh(x)
    return np.cosh(x)**2 * g**2


c_curv = 2 * quad(curvature_integrand, 0, 12, epsabs=1e-11)[0]
kappa = 1 - c_curv / 2

# ---- example parameters: illustrative film, not cobalt (mu0*Ms near 1.8 T)
# At fixed K the stray-field shift of R grows steeply with Ms: about +43 % at
# 1.3 T, and at 1.5 T no radius below 200 nm minimizes the energy.
A, K, D, t = 0.1, 0.004, 0.024, 0.4      # eV/nm, eV/nm^3, eV/nm^2, nm
mu0Ms, T, a_lat = 0.7, 300.0, 0.25       # tesla, kelvin, nm
Delta = np.sqrt(A / K)
Dc = 4 * np.sqrt(A * K) / np.pi
d_ex = D / Dc
unit_E = 2 * np.pi * t * A

# ---- formula, minimized ansatz and full solution for several d
table = {}
for d in (0.6, 0.8, 0.9, d_ex, 0.98, 0.99, 0.998):
    root = np.sqrt(1 - d * d)
    Rf, wf, Ef = d / root, d, 4 * root
    Rc, wc, Ec = minimize_two(lambda R, w: closed_energy(R, w, d),
                              1.1 * Rf, 0.95 * wf)
    assert abs(Rc / Rf - 1) < 1e-3 and abs(wc / wf - 1) < 1e-3
    assert abs(Ec - Ef) < 1e-6
    Ra, wa, Ea = minimize_two(lambda R, w: ansatz_energy(R, w, d), Rf, wf)
    Rx, Ex = full_profile(d, Ra, wa)
    assert Ex < Ea + 1e-5          # variational bound
    table[d] = (Rf, wf, Ef, Ra, wa, Ea, Rx, Ex)


def limit_at_one(col, ref):
    """Extrapolate a ratio to d = 1 by a parabola in 1-d^2."""
    ds = (0.98, 0.99, 0.998)
    s = [1 - d * d for d in ds]
    return np.polyfit(s, [table[d][col] / table[d][ref] for d in ds], 2)[-1]


lim_R_ansatz, lim_R_full = limit_at_one(3, 0), limit_at_one(6, 0)
lim_E_full = limit_at_one(7, 2)
assert abs(lim_R_ansatz - 1) < 2e-3
assert abs(lim_R_full - np.sqrt(kappa)) < 2e-3
assert abs(lim_E_full - np.sqrt(kappa)) < 2e-3

# ---- above the critical DMI the energy falls with growing radius
assert ansatz_energy(40, 1, 1.02) < ansatz_energy(20, 1, 1.02) < 0

# ---- example in physical units
Rf, wf, Ef, Ra, wa, Ea, Rx, Ex = table[d_ex]
s_ex = 1 - d_ex**2

# stiffness against radius changes with the width relaxed


def relaxed(R):
    return minimize_scalar(lambda w: closed_energy(R, w, d_ex),
                           bounds=(0.3, 2.0), method="bounded",
                           options=dict(xatol=1e-10)).fun


h = 0.01
stiff_num = (relaxed(Rf + h) - 2 * relaxed(Rf) + relaxed(Rf - h)) / h**2
assert abs(stiff_num / (4 * s_ex**1.5) - 1) < 0.01
stiffness = 8 * np.pi * A * t * s_ex**1.5 / Delta**2
kT = const.k * T / const.e
spread = np.sqrt(kT / stiffness)

# sensitivity of the radius to D


def radius_formula(Dval):
    return np.pi * Dval / (4 * K) / np.sqrt(1 - (Dval / Dc)**2)


eps = 1e-5
sens = np.log(radius_formula(D * (1 + eps)) / radius_formula(D * (1 - eps)))
sens /= np.log((1 + eps) / (1 - eps))
assert abs(sens * s_ex - 1) < 1e-5

# exchange energy of a shrinking texture theta = 2 arctan(b/r), any b


def shrinking(r, b=0.7):
    slope = -2 * b / (b * b + r * r)
    s = np.sin(2 * np.arctan2(b, r))
    return r * slope**2 + s**2 / r


collapse = quad(shrinking, 0, np.inf)[0]
assert abs(collapse - 4) < 1e-6
E_top = collapse * unit_E

# ---- nonlocal magnetostatics of a film magnetized uniformly across t
Kd = mu0Ms**2 / (2 * const.mu_0) / const.e * 1e-27


def film_factor(x):
    return (1 - np.exp(-x)) / x


z = (np.arange(800) + 0.5) / 800     # volume charges, film of unit thickness
k_test = 1.7
volume = k_test / 2 * np.mean(np.exp(-k_test * abs(z[:, None] - z[None, :])))
assert abs(volume - (1 - film_factor(k_test))) < 1e-4

dr, dk = 0.2, 2.0 / 300
r_nm = (np.arange(600) + 0.5) * dr
k_nm = (np.arange(300) + 0.5) * dk
J0, J1 = j0(np.outer(k_nm, r_nm)), j1(np.outer(k_nm, r_nm))


def stray_parts(R, w):
    """Surface and volume charge corrections to local shape anisotropy."""
    s, c = ansatz_angles(r_nm, R, w)
    h_z, h_r = J0 @ (r_nm * (c - 1)) * dr, J1 @ (r_nm * s) * dr
    weight = 2 * np.pi * Kd * t * k_nm * (1 - film_factor(k_nm * t)) * dk
    return -np.sum(weight * h_z**2), np.sum(weight * h_r**2)


def energy_with_stray(R, w):
    return (unit_E * ansatz_energy(R / Delta, w / Delta, d_ex)
            + sum(stray_parts(R, w)))


surf, vol = stray_parts(Ra * Delta, wa * Delta)
Rs, ws, Es = minimize_two(energy_with_stray, Ra * Delta, wa * Delta)
assert Rs < 60 and Es < unit_E * Ea + surf + vol + 1e-9

# lattice: quartic gradient term of a chain, relative to the wall energy
sigma = 4 * np.sqrt(A * K) - np.pi * D
w_nm = wf * Delta
lattice = 2 * A / w_nm * a_lat**2 / (18 * w_nm**2) / sigma
x = np.linspace(-20, 20, 4001)
quartic = simpson(np.cosh(x)**-4, x=x) / simpson(np.cosh(x)**-2, x=x) / 12
assert abs(quartic - 1 / 18) < 1e-6

# ---- output
print(f"exchange A = {A:.3f} eV/nm")
print(f"effective anisotropy K = {K:.4f} eV/nm^3")
print(f"DMI D = {D:.4f} eV/nm^2")
print(f"film thickness t = {t:.2f} nm")
print(f"mu0*Ms = {mu0Ms:.2f} T, temperature = {T:.0f} K")
print(f"shape anisotropy Kd = {Kd:.5f} eV/nm^3")
print(f"wall length Delta = {Delta:.3f} nm")
print(f"critical DMI Dc = {Dc:.5f} eV/nm^2")
print(f"ratio d = D/Dc = {d_ex:.4f}")
print(f"straight-wall energy = {sigma:.5f} eV/nm^2")
print(f"formula: width w = {w_nm:.3f} nm")
print(f"formula: radius R = {Rf*Delta:.2f} nm = {Rf*Delta*10:.1f} angstrom")
print(f"formula: R/w = {Rf/wf:.3f}")
print(f"formula: energy E = {Ef*unit_E:.4f} eV")
print(f"minimized ansatz: R = {Ra*Delta:.2f} nm, w = {wa*Delta:.3f} nm")
print(f"minimized ansatz: E = {Ea*unit_E:.4f} eV")
print(f"full profile: R = {Rx*Delta:.2f} nm")
print(f"full profile: E = {Ex*unit_E:.4f} eV")
Iex = wall_integrals(Rf / wf)
rho = Rf / wf
print("integrals / large-R values at the example's R/w:")
print(f"  gradient {Iex[0]/(2*rho):.4f}, azimuthal {Iex[1]*rho/2:.4f}")
print(f"  anisotropy {Iex[2]/(2*rho):.4f}, "
      f"total DMI {(Iex[3]+Iex[4])/(-np.pi*rho):.4f}")
print("d, R/Delta formula, ansatz, full, full/formula:")
for d, v in table.items():
    print(f"  {d:.4f} {v[0]:8.4f} {v[3]:8.4f} {v[6]:8.4f} {v[6]/v[0]:7.4f}")
print(f"curvature integral c = {c_curv:.5f}, kappa = {kappa:.5f}")
print(f"sqrt(kappa) = {np.sqrt(kappa):.4f}")
print(f"limit d->1, ansatz R / formula R = {lim_R_ansatz:.4f}")
print(f"limit d->1, full R / formula R = {lim_R_full:.4f}")
print(f"limit d->1, full E / formula E = {lim_E_full:.4f}")
print(f"sensitivity dlnR/dlnD = {sens:.2f}")
print(f"stray field, surface charges = {surf:.4f} eV")
print(f"stray field, volume charges = {vol:.4f} eV")
print(f"ansatz with stray field: R = {Rs:.2f} nm, w = {ws:.3f} nm")
print(f"radius change from stray field = {100*(Rs/(Ra*Delta)-1):.1f} %")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"radial stiffness = {stiffness:.6f} eV/nm^2")
print(f"harmonic thermal radius spread = {spread:.2f} nm")
print(f"collapse energy 8 pi A t = {E_top:.4f} eV")
print(f"continuum barrier, formula E = {E_top-Ef*unit_E:.4f} eV")
print(f"continuum barrier, full E = {E_top-Ex*unit_E:.4f} eV")
print(f"barrier (full E) / kT = {(E_top-Ex*unit_E)/kT:.1f}")
print(f"lattice spacing (rough) = {a_lat:.2f} nm")
print(f"quartic exchange term alone, size / wall energy = {100*lattice:.2f} %")
print("all good")
```

Running it gives:

```
exchange A = 0.100 eV/nm
effective anisotropy K = 0.0040 eV/nm^3
DMI D = 0.0240 eV/nm^2
film thickness t = 0.40 nm
mu0*Ms = 0.70 T, temperature = 300 K
shape anisotropy Kd = 0.00122 eV/nm^3
wall length Delta = 5.000 nm
critical DMI Dc = 0.02546 eV/nm^2
ratio d = D/Dc = 0.9425
straight-wall energy = 0.00460 eV/nm^2
formula: width w = 4.712 nm
formula: radius R = 14.10 nm = 141.0 angstrom
formula: R/w = 2.992
formula: energy E = 0.3360 eV
minimized ansatz: R = 16.23 nm, w = 4.733 nm
minimized ansatz: E = 0.3543 eV
full profile: R = 16.41 nm
full profile: E = 0.3530 eV
integrals / large-R values at the example's R/w:
  gradient 1.0157, azimuthal 1.0717
  anisotropy 0.9926, total DMI 1.0014
d, R/Delta formula, ansatz, full, full/formula:
  0.6000   0.7500   0.6198   0.6201  0.8268
  0.8000   1.3333   1.4981   1.4968  1.1226
  0.9000   2.0647   2.4409   2.4591  1.1910
  0.9425   2.8195   3.2451   3.2814  1.1638
  0.9800   4.9247   5.2163   5.2407  1.0642
  0.9900   7.0179   7.2046   7.1588  1.0201
  0.9980  15.7877  15.8664  15.5899  0.9875
curvature integral c = 0.07903, kappa = 0.96048
sqrt(kappa) = 0.9800
limit d->1, ansatz R / formula R = 1.0002
limit d->1, full R / formula R = 0.9797
limit d->1, full E / formula E = 0.9800
sensitivity dlnR/dlnD = 8.95
stray field, surface charges = -0.0224 eV
stray field, volume charges = 0.0113 eV
ansatz with stray field: R = 17.38 nm, w = 4.745 nm
radius change from stray field = 7.1 %
thermal energy kT = 0.02585 eV
radial stiffness = 0.001502 eV/nm^2
harmonic thermal radius spread = 4.15 nm
collapse energy 8 pi A t = 1.0053 eV
continuum barrier, formula E = 0.6693 eV
continuum barrier, full E = 0.6523 eV
barrier (full E) / kT = 25.2
lattice spacing (rough) = 0.25 nm
quartic exchange term alone, size / wall energy = 0.14 %
all good
```
